# Folding the C Coupling of MP2-F12 into Effective V and B Matrices

## What goes wrong without the coupling

In MP2-F12 theory a pair of electrons is described by ordinary excitations into virtual orbitals and by a few functions, called geminals, that depend explicitly on the distance $r_{12}$. The two sets are coupled by a matrix $C$. It is tempting to drop $C$, because the two sets of amplitudes can then be found separately.

For a water molecule in the cc-pVDZ basis, treated as described below, dropping $C$ gives a valence correlation energy of $-0.25657\,E_h$. Keeping it gives $-0.25400\,E_h$. The error is $-2.6$ millihartree, about 5% of the whole F12 correction; both figures belong to the finite auxiliary basis in which the intermediates are resolved here. It also has an awkward sign: the approximate energy lies below the minimum that the trial function can reach.

Keeping $C$ seems to require a joint solution for all amplitudes. For a singlet pair of this molecule there are 361 virtual-pair amplitudes, counted over ordered pairs $ab$ of the 19 virtual orbitals (190 are independent, since $t_{ab}=t_{ba}$), and 10 geminal amplitudes. The 361 can be eliminated algebraically, which leaves a $10\times10$ problem with modified matrices and the same solution.

## One virtual pair and one geminal

Let $t$ be the amplitude of a single virtual pair and $c$ that of a single geminal. Suppose that the pair energy is the minimum of

$$J(t,c)=Dt^2+2Ctc+Ac^2+2gt+2Vc ,$$

with real numbers $D>0$, $C$, $A$, $g$ and $V$. Setting the two derivatives to zero and dividing by 2 gives the coupled equations

$$Dt+Cc+g=0,\qquad Ct+Ac+V=0 .$$

The first gives $t=-(g+Cc)/D$. Inserted into the second, it yields

$$-\frac{Cg}{D}-\frac{C^2}{D}c+Ac+V=0 .$$

Collecting the terms with and without $c$,

$$\tilde B c=-\tilde V,\qquad \tilde B=A-\frac{C^2}{D},\qquad \tilde V=V-\frac{Cg}{D}.$$

The virtual pair has not been neglected. It has been allowed to respond to the geminal, and its response is contained in $\tilde B$ and $\tilde V$.

The energy follows by completing the square in $t$:

$$J=D\left(t+\frac{g+Cc}{D}\right)^2-\frac{(g+Cc)^2}{D}+Ac^2+2Vc .$$

The best $t$ makes the first square vanish. Expanding the second square, $(g+Cc)^2=g^2+2gCc+C^2c^2$, leaves

$$J(c)=-\frac{g^2}{D}+2c\tilde V+c^2\tilde B .$$

The first term is the conventional MP2 energy. If $\tilde B>0$, the minimum lies at $c=-\tilde V/\tilde B$ and has the value $-g^2/D-\tilde V^2/\tilde B$. If $\tilde B<0$, $J$ has no lower bound, and if $\tilde B=0$ the equation for $c$ has no unique solution. A positive $A$ is therefore not enough; the condition is $AD>C^2$.

Two limits show what the coupling does. For $C\to0$ the geminal and the virtual pair contribute independently. If $g=0$ but $C\neq0$, then $\tilde V=V$ while $\tilde B<A$, so for $V\neq0$ and $\tilde B>0$ the coupling increases the energy lowering. With $g\neq0$ the change of $V$ can act the other way. The sign of the error made by dropping $C$ is therefore not fixed in general.

## Many virtual pairs, still one geminal

With several virtual pairs $ab$ that do not couple to one another, each has its own square to complete. The subtractions add up:

$$\tilde B=A-\sum_{ab}\frac{C_{ab}^2}{D_{ab}},\qquad
\tilde V=V-\sum_{ab}\frac{C_{ab}g_{ab}}{D_{ab}} .$$

This can be worked by hand for the singlet pair in the highest occupied orbital of water, using only the geminal made from that same pair. The amplitude $c$ is in bohr$^{-1}$, and the matrix elements are in the matching atomic units. The sums over 361 virtual pairs are $0.00016880$ for $B$ and $-0.00023581$ for $V$, so

$$\tilde B=0.02395432-0.00016880=0.02378552,$$
$$\tilde V=-0.01094578+0.00023581\approx-0.01070996,$$

where the last digit reflects rounding of the inputs. The best single amplitude is

$$c=\frac{0.01070996}{0.02378552}=0.4503,$$

and the lowering is $\tilde V^2/\tilde B=0.004822\,E_h$. Added to the pair's MP2 energy of $-0.016907\,E_h$, this gives $-0.021729\,E_h$.

Without the coupling the lowering would be $V^2/A=0.005002\,E_h$, which is 3.7% larger. The folding reduces $|V|$ by 2.2% and $A$ by 0.7%. The lowering is quadratic in $V$ and inversely proportional to $B$, so the change of $V$ wins here. The uncoupled estimate of the pair energy, $-0.021908\,E_h$, even lies below the coupled minimum with all ten geminals, $-0.021749\,E_h$. It is not the value of $J$ for any function in that space.

## Where the matrices come from

Consider a closed-shell molecule with real canonical Hartree-Fock orbitals. Labels $i,j,k,l,m,n$ denote occupied valence orbitals, $a,b$ virtual orbitals of the orbital basis, and $x,y$ orbitals of a complementary space orthogonal to that basis. The Fock operator is $F$, and $e_p$ are orbital energies.

Pairs are adapted to spin. The spatial pair is $(|ij\rangle\pm|ji\rangle)/\sqrt2$ for $i\ne j$, with plus for singlets and minus for triplets; for $i=j$ it is $|ii\rangle$. Below, $|ij\rangle$ and $|kl\rangle$ mean these adapted pairs. The total energy sums all singlet pair energies once and all triplet pair energies three times.

The first-order pair function is

$$u=\sum_{ab}t_{ab}|ab\rangle+\sum_{kl}c_{kl}\,Q_{12}f_{12}|kl\rangle,$$
$$Q_{12}=(1-O_1)(1-O_2)-V_1V_2 .$$

Here $O$ projects on all occupied orbitals, and $V_1$, $V_2$ project on the virtual orbitals of the orbital basis. The first term of $Q_{12}$ removes occupied orbitals. The second removes what the pairs $|ab\rangle$ already describe.

The pair energy is the minimum of the Hylleraas functional

$$J[u]=\langle u|F_1+F_2-e_i-e_j|u\rangle+2\langle u|r_{12}^{-1}|ij\rangle .$$

Since $u$ contains no occupied orbital, only Fock elements between unoccupied orbitals enter. Inserting $u$ produces these quantities:

- $D_{ab}=e_a+e_b-e_i-e_j$, from two virtual pairs. It is diagonal because the virtual orbitals are canonical.
- $g_{ab}=\langle ab|r_{12}^{-1}|ij\rangle$ and $V_{kl}=\langle kl|f_{12}Q_{12}r_{12}^{-1}|ij\rangle$, from the linear term.
- $B_{kl,mn}=\langle kl|f_{12}Q_{12}(F_1+F_2)Q_{12}f_{12}|mn\rangle$ and $X_{kl,mn}=\langle kl|f_{12}Q_{12}f_{12}|mn\rangle$, from two geminals. They enter as $A=B-(e_i+e_j)X$.
- $C_{ab,kl}=\langle ab|(F_1+F_2)Q_{12}f_{12}|kl\rangle$, from one of each. The term with $e_i+e_j$ drops out because $Q_{12}$ makes the two sets orthogonal.

To evaluate $C$, note that $Q_{12}f_{12}|kl\rangle$ contains pairs of the types $xb$, $ax$ and $xy$. A one-electron operator changes one orbital at a time, so it cannot connect $xy$ to $ab$. What remains is

$$C_{ab,kl}=\sum_x\left(F_{ax}\langle xb|f_{12}|kl\rangle+\langle ax|f_{12}|kl\rangle F_{xb}\right).$$

The coupling vanishes if $F_{ax}=0$, that is, if $F$ does not mix the virtual orbitals with the complementary space. A finite orbital basis does not in general satisfy this condition.

## The folding in general

Collect $t$, $c$, $g$ and $V$ into vectors. Let $C$ have one row per virtual pair and one column per geminal. The functional becomes

$$J=t^TDt+2t^TCc+c^TAc+2t^Tg+2c^TV ,$$

where the factor 2 before $t^TCc$ collects two equal cross terms. Its derivatives give

$$Dt+Cc+g=0,\qquad C^Tt+Ac+V=0 .$$

The first equation gives

$$t=-D^{-1}(g+Cc),$$

and substitution into the second gives

$$-C^TD^{-1}g-C^TD^{-1}Cc+Ac+V=0 .$$

Therefore

$$\tilde Bc=-\tilde V,$$
$$\tilde B=A-C^TD^{-1}C,\qquad \tilde V=V-C^TD^{-1}g .$$

This is Löwdin partitioning: one block of unknowns is removed, and its effect is retained in the equations for the other.

The equivalence holds in both directions. A solution of the coupled equations satisfies the folded one by the substitution just made. Conversely, take $c$ from the folded equation and define $t=-D^{-1}(g+Cc)$. The first coupled equation then holds by definition. For the second,

$$C^Tt+Ac+V=(A-C^TD^{-1}C)c+V-C^TD^{-1}g=\tilde Bc+\tilde V=0 .$$

If $D$ and $\tilde B$ are invertible, both routes give the same unique amplitudes.

For the energy, define $s=t+D^{-1}(g+Cc)$. Completing the square as before gives

$$J=s^TDs-g^TD^{-1}g+2c^T\tilde V+c^T\tilde Bc .$$

For positive $D$ and positive definite $\tilde B$ the stationary point is the minimum. There $s=0$ and $c^T\tilde Bc=-c^T\tilde V$, so

$$J_{\min}=-g^TD^{-1}g+c^T\tilde V=-g^TD^{-1}g-\tilde V^T\tilde B^{-1}\tilde V .$$

The algorithm for each occupied pair is then:

1. Form $D$ and $A$ with the energy $e_i+e_j$ of that pair.
2. Subtract $C^TD^{-1}C$ from $A$ and $C^TD^{-1}g$ from $V$.
3. Solve $\tilde Bc=-\tilde V$.
4. Add $c^T\tilde V$ to the conventional pair energy.
5. If the virtual amplitudes are needed, recover them from $t=-D^{-1}(g+Cc)$.

Step 2 must be repeated for each pair, because $D$ contains $e_i+e_j$. For the geminal treated by hand, the subtraction in $B$ is $0.00016880$ when the correlated pair is the highest one, with $e_i+e_j=-0.986\,E_h$. It is $0.00012053$ for the lowest valence pair, with $e_i+e_j=-2.671\,E_h$. A lower pair energy makes every denominator larger, so this diagonal sum of $C_{ab}^2/D_{ab}$ must shrink.

## Fixed amplitudes

The amplitudes may instead be fixed by the behaviour at small $r_{12}$. In relative motion the kinetic operator is $-\nabla^2$, because the reduced mass is one half. Let the uncorrelated pair behave as $r^\ell Y_\ell$, and let its correction be $\kappa r^{\ell+1}Y_\ell$. Cancelling the $1/r$ singularity requires $-\kappa\nabla^2(r^{\ell+1}Y_\ell)+r^{\ell-1}Y_\ell=0$. Since

$$\nabla^2(r^{\ell+1}Y_\ell)=[(\ell+1)(\ell+2)-\ell(\ell+1)]r^{\ell-1}Y_\ell=2(\ell+1)r^{\ell-1}Y_\ell ,$$

the result is $\kappa=1/[2(\ell+1)]$. This is $1/2$ for singlets, with $\ell=0$, and $1/4$ for triplets, with $\ell=1$. For a factor $f_{12}$ of unit initial slope, these are the amplitudes of the geminal $kl=ij$; the others are set to zero.

A fixed $c$ does not satisfy $\tilde Bc=-\tilde V$, so the short expression $c^T\tilde V$ no longer equals the correction. The full quadratic form is needed. For the highest pair,

$$2\left(\tfrac12\right)(-0.01070996)+\left(\tfrac12\right)^2(0.02378552)=-0.004764\,E_h .$$

The pair energy becomes $-0.021670\,E_h$, slightly above the best one-geminal value of $-0.021729\,E_h$, as it must be. The short expression would give a correction of $-0.005355\,E_h$, which is below the one-geminal minimum.

## The water calculation

The molecule has an OH distance of 0.96 Å and an angle of 104.5 degrees. The oxygen 1s orbital is not correlated. The orbital basis is cc-pVDZ, with 24 functions. Its union with cc-pVTZ has 82 functions and supplies 58 complementary orbitals. Both F12 variants use the same factor, a sum of six terms $a_n\,\mathrm{erf}(\omega_nr_{12})/r_{12}$ fitted to $-e^{-\gamma r_{12}}/\gamma$ with $\gamma=1$ bohr$^{-1}$.

The Slater form has unit initial slope. Its constant part is harmless, since $Q_{12}|kl\rangle=0$. The fitted factor has zero slope at $r_{12}=0$, because each term is even in $r_{12}$, so its cusp is rounded: the slope is about one half at $0.06$ bohr and approaches the Slater slope only near $0.15$ bohr. The folding does not depend on the form of $f_{12}$, but the cusp amplitudes are then only approximate.

The total valence correlation energies, in hartree, are:

- MP2 in the orbital basis: $-0.20182$
- MP2-F12, fixed amplitudes: $-0.25292$
- MP2-F12, folded: $-0.25400$
- MP2-F12, coupled equations: $-0.25400$
- MP2-F12 without $C$: $-0.25657$
- MP2 in the whole union virtual space: $-0.26257$

The optimized F12 correction is

$$-0.25400+0.20182=-0.05218\,E_h=-137.0\ \mathrm{kJ/mol}.$$

The folded and coupled solutions agree to rounding error in every amplitude and pair energy. A separate minimization supports this. It uses geminals from which $V_1V_2$ has not been subtracted. They differ from the projected geminals by combinations of $|ab\rangle$, so they span the same space together with the virtual pairs. Minimizing $J$ in an orthonormal basis of that space, without forming $V$, $B$, $X$ or $C$, gives the same energy to rounding error.

The order of the variational energies follows from nested spaces. Setting $c=0$ gives MP2 in the orbital basis, while the union virtual space contains every projected geminal as represented here. The optimized F12 energy must lie between these two, and it recovers 86% of the difference. Fixing the amplitudes costs $1.1$ millihartree relative to optimizing them.

These are not basis-set-limit energies, because every intermediate is resolved in the finite union. One element shows the size of this error. For the highest pair, the integral of $f_{12}/r_{12}$ is $-0.2676$ when evaluated through a fitted kernel and $-0.2600$ when summed over the union, a difference of 2.8% of the kernel value. But $V$ is what remains after large projected parts are subtracted. Using the kernel integral, with the projected parts still summed over the union, gives a measure of sensitivity rather than a converged value. It changes this $V$ element from $-0.0109$ to $-0.0185$ atomic units. The equivalence of the two solution methods is unaffected, but the absolute energies are, and the size of the error from dropping $C$ likewise belongs to this finite union. With aug-cc-pVTZ in place of cc-pVTZ in the union (92 complementary orbitals), the folded energy moves from $-0.25400$ to $-0.25676\,E_h$, the fixed-amplitude energy from $-0.25292$ to $-0.25582\,E_h$, and the one-geminal amplitude from $0.450$ to $0.465$, while the error from dropping $C$ changes only from $-2.56$ to $-2.62$ millihartree. That union adds no higher angular momentum, and the summed $f_{12}/r_{12}$ element reaches only $-0.2605$, so this shift of about 3 millihartree is not the whole error. The singles correction from the complementary space is also left out.

## Iteration, and when folding fails

The coupled equations can also be solved by turns: find $t$ from the current $c$, then a new $c$ from that $t$. Let $S=C^TD^{-1}C$, and let $\delta_n$ be the error of $c$ after $n$ cycles. Subtracting the equations for the exact solution gives

$$A\delta_{n+1}=S\delta_n .$$

For positive definite $A$, measure the error by $\sqrt{\delta^TA\delta}$. The matrix $A^{-1/2}SA^{-1/2}$ is symmetric with non-negative eigenvalues, so each cycle reduces the error at least by the factor $\rho$, its largest eigenvalue. If $\tilde B=A-S$ is positive definite, then $\rho<1$ and the iteration converges.

In the water example the largest $\rho$ of any pair is $0.010$, and two cycles bring $\delta^TA\delta$ below $10^{-10}\,E_h$ for every pair. This bounds the error of the pair energy when $J$ is evaluated with $t$ relaxed to the current $c$: then $s=0$, and the error is $\delta^T\tilde B\delta=\delta^TA\delta-\delta^TS\delta\le\delta^TA\delta$. Folding therefore saves few cycles here. Its gain is a direct solution whose form does not depend on $\rho$ being small. Starting from $c=0$, the first cycle gives $Ac=-\tilde V$: it already contains the folded $V$, and later cycles build up the correction to $B$.

The derivation has clear limits. A vanishing $D_{ab}$ makes the elimination singular. Nearly dependent geminals can make $\tilde B$ nearly singular. If $B$ and $C$ are approximated in different ways, they need no longer come from one quadratic form, and $\tilde B$ can lose its positive definiteness even when $A$ keeps it. In the present calculation the smallest eigenvalue of $\tilde B$ is $0.0045$ atomic units, so the minimum is well defined.

With non-canonical virtual orbitals $D$ is no longer diagonal, but the formulas hold with its full inverse. Non-canonical occupied orbitals couple different pairs, and the elimination must then treat those pairs together. If the equations contain products of amplitudes, the virtual amplitudes can no longer be removed by this single linear step. The numerical output lists the matrix elements and energies to more digits.

## Numbers as computed

```
Water: OH = 0.96 angstrom, angle = 104.5 degrees
gamma = 1.0 1/bohr; correlation factor terms:
  omega = 0.25 1/bohr, a = 0.49583578 bohr^2
  omega = 0.50 1/bohr, a = 0.19731048 bohr^2
  omega = 1.00 1/bohr, a = -0.52560438 bohr^2
  omega = 2.00 1/bohr, a = -0.09523814 bohr^2
  omega = 4.00 1/bohr, a = -0.05792705 bohr^2
  omega = 8.00 1/bohr, a = -0.01437670 bohr^2
largest error of r*f12 in factor fit = 5.8e-03 bohr^2
largest error of f12 in kernel fit = 2.2e-04 bohr
orbital basis functions = 24
union functions = 82, complementary = 58
valence occupied = 4, orbital-basis virtual = 19
smallest union overlap eigenvalue = 8.63e-07
Hartree-Fock energy = -76.02665366 Eh
Singlet pair of highest occupied orbital, diagonal elements:
  e_i+e_j = -0.98590751 Eh
  B = 0.02176749 Eh bohr^2
  X = 0.00221809 bohr^2
  A = B-(e_i+e_j)X = 0.02395432 Eh bohr^2
  folded part C^T D^-1 C = 0.00016880 Eh bohr^2
  effective B = 0.02378552 Eh bohr^2
  V = -0.01094578 Eh bohr
  folded part C^T D^-1 g = -0.00023581 Eh bohr
  effective V = -0.01070996 Eh bohr
  optimized diagonal c = 0.438134 1/bohr
  pair MP2 energy = -0.01690651 Eh
  pair energy, folded = -0.02174947 Eh
  pair energy, coupled = -0.02174947 Eh
  pair energy, fixed c=1/2 = -0.02167009 Eh
Same geminal, lowest valence occupied pair:
  e_i+e_j = -2.67060911 Eh
  A = 0.02769114 Eh bohr^2
  folded part C^T D^-1 C = 0.00012053 Eh bohr^2
  effective B = 0.02757061 Eh bohr^2
Total valence correlation energies:
  MP2, orbital basis = -0.20182182 Eh
  MP2-F12, folded = -0.25400459 Eh
  MP2-F12, coupled = -0.25400459 Eh
  MP2-F12, direct minimum = -0.25400459 Eh
  MP2-F12, fixed amplitudes = -0.25291648 Eh
  MP2-F12, C neglected = -0.25656730 Eh
  MP2, union virtual space = -0.26257267 Eh
F12 correction = -0.05218277 Eh = -137.006 kJ/mol
  singlet part = -0.03785409 Eh
  triplet part, weight 3 included = -0.01432868 Eh
error from neglecting C = -0.00256271 Eh
largest amplitude difference (a.u.) = 4.4e-16
largest folded-coupled difference = 3.5e-18 Eh
largest folded-direct difference = 1.4e-17 Eh
smallest effective-B eigenvalue = 4.452e-03 Eh bohr^2
largest contraction factor rho = 0.010085
most alternating cycles to 1e-10 Eh = 2
f12/r12 element, direct = -0.26756384 Eh bohr
f12/r12 element, union sum = -0.26001203 Eh bohr
V element with direct f12/r12 = -0.01849758 Eh bohr
```
